# Ballistic and apparent mobility of a 100 nm GaN channel

## Question

A GaN channel of length $L=100$ nm and large width $W$ holds a two-dimensional electron gas of sheet density $n=10^{13}\ \mathrm{cm^{-2}}$. In a very long channel of the same material and density the mobility is $\mu_D=2000\ \mathrm{cm^2/Vs}$. Take a rough effective mass $m=0.2\,m_0$, where $m_0$ is the free-electron mass.

Unless a part says otherwise, assume one occupied subband with twofold spin degeneracy, a band that is isotropic in the plane, zero temperature and a small applied voltage $V$. The contacts are wide reservoirs that absorb every electron reaching them. The density is the same in all comparisons. The algebra is in Gaussian units, and $e>0$ is the magnitude of the electron charge.

An experimenter measures the conductance $G$ and converts it to an apparent mobility through the long-channel relation

$$\frac{G}{W}=\frac{n e\,\mu_{\rm app}}{L}. \tag{1}$$

## Part (a)

**Find the Fermi wave number, energy and velocity.**

### Model answer

Each spatial state occupies an area $(2\pi)^2$ in wave-vector space per unit area of the sample. With two spins and a filled disc of radius $k_F$,

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}. \tag{2}$$

Since $n=0.1\ \mathrm{nm^{-2}}$, this gives $k_F=\sqrt{0.6283}\ \mathrm{nm^{-1}}=0.7927\ \mathrm{nm^{-1}}$. For a parabolic band,

$$E_F=\frac{\hbar^2k_F^2}{2m}=\frac{\pi\hbar^2 n}{m}=0.120\ \mathrm{eV},\qquad v_F=\frac{\hbar k_F}{m}=4.59\times10^7\ \mathrm{cm/s}.$$

The Fermi wavelength $2\pi/k_F$ is 7.9 nm, much shorter than the channel, so a semiclassical description of motion along it is reasonable. Phase-coherent interference between scattering events is left out.

## Part (b)

**Suppose first that no electron scatters inside the channel. Derive the conductance, and find the mobility $\mu_B$ that equation (1) would assign to it.**

### Model answer

Let $x$ point from source to drain. Without scattering, states with $v_x>0$ are filled by the source and states with $v_x<0$ by the drain. At equal chemical potentials the two currents cancel. A voltage $V$ raises the source chemical potential by $eV$ relative to the drain, and the net current is carried by right-moving states in this energy window. With $f_S$ and $f_D$ the occupations set by source and drain, its magnitude per width is

$$\frac{I}{W}=e\cdot\frac{2}{(2\pi)^2}\int_0^\infty k\,dk\int_{-\pi/2}^{\pi/2}d\theta\;v\cos\theta\,(f_S-f_D).$$

The angular integral equals 2. Because $v=\hbar^{-1}dE/dk$, we may replace $v\,dk$ by $dE/\hbar$:

$$\frac{I}{W}=\frac{e}{\pi^2\hbar}\int k(E)\,(f_S-f_D)\,dE. \tag{3}$$

At zero temperature $f_S-f_D=1$ in a window of width $eV$ and zero elsewhere. For small $V$ we can set $k(E)=k_F$ there, so

$$\frac{G_B}{W}=\frac{I}{WV}=\frac{e^2k_F}{\pi^2\hbar}. \tag{4}$$

This conductance is finite although nothing scatters: a finite number of states carries current from one reservoir to the other. Inserting (4) in (1), and then $n=k_F^2/2\pi$, gives

$$\mu_B=\frac{L}{ne}\,\frac{e^2k_F}{\pi^2\hbar}
=\frac{eLk_F}{\pi^2\hbar}\,\frac{2\pi}{k_F^2}
=\frac{2eL}{\pi\hbar k_F}. \tag{5}$$

For a parabolic band this is also $2eL/(\pi m v_F)$. The mass in that form is cancelled by the mass in $v_F$. The derivation used no particular $E(k)$, so at zero temperature and fixed $n$ an isotropic nonparabolicity does not change $\mu_B$ either.

For the number, use $L=10^{-5}$ cm, $k_F=7.927\times10^6\ \mathrm{cm^{-1}}$ and $e/\hbar=1.519\times10^{15}\ \mathrm{(V\,s)^{-1}}$:

$$\mu_B=\frac{2(1.519\times10^{15})(10^{-5})}{\pi(7.927\times10^6)}\ \mathrm{cm^2/Vs}\approx1220\ \mathrm{cm^2/Vs}.$$

In Gaussian units the same result is $3.658\times10^5\ \mathrm{cm^2/(statV\,s)}$. One statvolt is 299.792 V, so a field of 1 V/cm is smaller than 1 statV/cm by that factor, and division by 299.792 recovers the value above.

Equation (5) is proportional to $L$. Thus $\mu_B$ is not a property of the material. It is a length-independent conductance written in a form that contains $L$.

## Part (c)

**Now let electrons be scattered between a forward and a backward flux, with probability $1/\lambda$ per unit length for either reversal. Find the transmission, fix $\lambda$ from the long-channel mobility, and calculate $\mu_{\rm app}$.**

### Model answer

Let $F_+(x)$ and $F_-(x)$ be the positive magnitudes of the forward and backward particle fluxes. Going forward, $F_+$ loses $F_+/\lambda$ and gains $F_-/\lambda$ per unit length:

$$\frac{dF_+}{dx}=-\frac{F_+-F_-}{\lambda}.$$

The backward flux travels towards smaller $x$, so its gain and loss determine $-dF_-/dx$:

$$-\frac{dF_-}{dx}=\frac{F_+-F_-}{\lambda}
\quad\Longrightarrow\quad
\frac{dF_-}{dx}=-\frac{F_+-F_-}{\lambda}.$$

Subtracting the equations shows that $J=F_+-F_-$ is constant, as particle conservation requires. Hence $F_+(x)=F_+(0)-Jx/\lambda$. For injection from the source alone, $F_-(L)=0$, so $F_+(L)=J$. Therefore

$$J=F_+(0)-\frac{JL}{\lambda},\qquad
\mathcal T=\frac{J}{F_+(0)}=\frac{\lambda}{\lambda+L}. \tag{6}$$

The channel is symmetric, so injection from the drain has the same transmission. The net current is $\mathcal T$ times its ballistic value, which gives $G=\mathcal T G_B$ and $\mu_{\rm app}=\mathcal T\mu_B$.

When $L\gg\lambda$, $\mathcal T\to\lambda/L$, and the apparent mobility must become $\mu_D$. Thus

$$\mu_D=\mu_B\frac{\lambda}{L},\qquad \lambda=L\frac{\mu_D}{\mu_B}. \tag{7}$$

The ratio $L/\mu_B$ does not depend on $L$, so $\lambda$ does not either. Taking the reciprocal of $\mu_{\rm app}=\mu_B\lambda/(\lambda+L)$ gives

$$\frac1{\mu_{\rm app}}=\frac1{\mu_B}+\frac{L}{\lambda\mu_B}
=\frac1{\mu_B}+\frac1{\mu_D}. \tag{8}$$

Within the two-flux model this sum holds at every length. For the channel in question,

$$\mu_{\rm app}=\frac{2000\times1220.2}{2000+1220.2}\ \mathrm{cm^2/Vs}
\approx758\ \mathrm{cm^2/Vs}.$$

Equation (7) gives $\lambda=163.9$ nm, and (6) gives $\mathcal T=163.9/263.9=0.621$. The same result can be read as a sum of resistances multiplied by width. The ballistic part is 0.0512 ohm mm and the diffusive part 0.0312 ohm mm, which add to 0.0824 ohm mm. The larger part would remain if all scattering in the channel were removed.

For $L\ll\lambda$, (8) gives $\mu_{\rm app}\approx\mu_B\propto L$. For $L\gg\lambda$ it gives $\mu_D$. At $L=1000$ nm, with $n$ and $\mu_D$ held fixed, $\mu_B$ rises tenfold to 12 202 $\mathrm{cm^2/Vs}$ and $\mu_{\rm app}$ is 1718 $\mathrm{cm^2/Vs}$. This is still 14% below the diffusive value.

## Part (d)

**Electrons in a plane move at all angles, whereas part (c) used a single backscattering length. For elastic, isotropic scattering with time $\tau$ and $\mu_D=e\tau/m$, relate $\lambda$ to the mean free path $\ell=v_F\tau$. Set up the angular transport problem and assess equation (8).**

### Model answer

Equations (5) and (7) give

$$\lambda=\mu_D\frac{L}{\mu_B}
=\frac{e\tau}{m}\,\frac{\pi\hbar k_F}{2e}
=\frac{\pi}{2}v_F\tau=\frac{\pi\ell}{2}. \tag{9}$$

Here $\tau=m\mu_D/e=0.227$ ps and $\ell=104$ nm.

Let $f(x,\theta)$ be the occupation produced by unit injection from the source, and let $\rho(x)$ be its average over all angles. Isotropic scattering removes electrons from direction $\theta$ and returns them according to this average:

$$\cos\theta\,\frac{\partial f}{\partial x}=\frac{\rho-f}{\ell}.$$

Write $c=|\cos\theta|$. With $f=1$ entering at $x=0$ and $f=0$ entering at $x=L$, integration along each direction gives

$$f_{\rm right}=e^{-x/\ell c}+\int_0^x\frac{dx'}{\ell c}\,\rho(x')e^{-(x-x')/\ell c},$$

$$f_{\rm left}=\int_x^L\frac{dx'}{\ell c}\,\rho(x')e^{-(x'-x)/\ell c}.$$

Averaging over $2\pi$ combines the two integrals. Each half-circle is twice the range $0<\theta<\pi/2$, which leaves a prefactor $2/(2\pi)=1/\pi$:

$$\rho(x)=\frac1\pi\int_0^{\pi/2}e^{-x/\ell\cos\theta}d\theta
+\int_0^L\frac{dx'}{\ell}\,K\!\left(\frac{|x-x'|}{\ell}\right)\rho(x'), \tag{10}$$

$$K(u)=\frac1\pi\int_0^{\pi/2}\frac{e^{-u/\cos\theta}}{\cos\theta}\,d\theta.$$

The incident flux is proportional to $\int_0^{\pi/2}\cos\theta\,d\theta=1$, so the transmission is $\mathcal T=\int_0^{\pi/2}\cos\theta\,f_{\rm right}(L,\theta)\,d\theta$.

Numerical solution of (10) gives $\mathcal T=0.608$ and $\mu_{\rm app}=741\ \mathrm{cm^2/Vs}$. Equation (8) is therefore 2.2% too high relative to the angular solution. At eleven lengths between $0.05\ell$ and $10\ell$, the largest error found was 2.25% in magnitude. For isotropic scattering, (8) is thus a good interpolation, but not an identity.

The thin-channel limit shows how a difference arises. An electron at angle $\theta$ travels a distance $L/\cos\theta$, so to leading order the flux that scatters is

$$\int_0^{\pi/2}\cos\theta\,\frac{L}{\ell\cos\theta}\,d\theta=\frac{\pi L}{2\ell}.$$

Half of it is sent backwards, hence $1-\mathcal T\approx\pi L/4\ell$. The two-flux formula with (9) gives the smaller loss $L/\lambda=2L/\pi\ell$. One length $\lambda$ cannot reproduce both this initial loss and the long-channel mobility. Scattering that favours particular angles needs its own transport calculation.

## Part (e)

**Estimate the effect of a temperature of 300 K at fixed density.**

### Model answer

For a small voltage, $f_S-f_D=eV(-\partial f/\partial E)$ in (3). The factor $k_F$ in (4) is therefore replaced by a thermal average of $k(E)\propto\sqrt E$. Write $E=\mu_c+k_BTt$, where $\mu_c$ is the chemical potential and $k_B$ Boltzmann's constant. Expand a smooth function $g(E)$ about $\mu_c$. The linear term vanishes by symmetry, and the average of $t^2$ is $\pi^2/3$:

$$\langle g\rangle\approx g(\mu_c)+\frac{\pi^2}{6}(k_BT)^2g''(\mu_c).$$

For $g=\sqrt E$, $g''/g=-1/(4E^2)$. At fixed density $n=(m/\pi\hbar^2)k_BT\ln(1+e^{\mu_c/k_BT})$, so $\mu_c$ differs from $E_F$ by an amount that is exponentially small when $k_BT\ll E_F$. Hence, to leading order,

$$\frac{\mu_B(T)}{\mu_B(0)}\approx1-\frac{\pi^2}{24}\left(\frac{k_BT}{E_F}\right)^2. \tag{11}$$

At 300 K, $k_BT/E_F=0.216$, and (11) predicts a fall of 1.9%. The full thermal integral gives $\mu_B=1190\ \mathrm{cm^2/Vs}$, a fall of 2.5%. The mass now matters, because it sets $E_F$.

Using this $\mu_B$ in (8) gives 746 $\mathrm{cm^2/Vs}$. Yet $\lambda=\pi v\tau/2$ varies with energy. If $\tau$ is independent of energy and the two-flux transmission is averaged energy by energy, the result is 740 $\mathrm{cm^2/Vs}$. This thermal correction and the angular correction of part (d) were calculated separately. If the two factors simply multiply, the estimate is about 724 $\mathrm{cm^2/Vs}$, less than 5% below the answer to part (c). This holds for a $\tau$ independent of energy. If $\tau$ rises with energy at the same $\mu_D$, the reduction can be larger.

## Part (f)

**Set the model beside a real GaN transistor. Which assumptions matter most for the inferred mobility?**

### Model answer

The density is typical of a GaN heterostructure channel, and a mobility of 2000 $\mathrm{cm^2/Vs}$ belongs to good material at room temperature. There, polar optical phonons contribute to the scattering, which is then neither elastic nor isotropic, so the corrections in parts (d) and (e) only indicate a likely size. The assumption most clearly broken is that of ideal contacts. Real devices have contact resistance and ungated access regions, which can also scatter electrons back into the channel. Suppose these add 0.2 ohm mm in total, a chosen value, and the experimenter does not subtract it. The inferred mobility becomes

$$758\times\frac{0.0824}{0.0824+0.2}\ \mathrm{cm^2/Vs}\approx221\ \mathrm{cm^2/Vs}.$$

This change is far larger than the angular and thermal corrections. Subtracting only the added resistance restores 758 $\mathrm{cm^2/Vs}$, since the ballistic resistance still remains in the result. A contact resistance found by extrapolating measurements to zero channel length is different: it also contains the ballistic part. Within the two-flux model, subtracting that larger value gives back $\mu_D$.

Heating matters too. At 450 K the calculated $\mu_B$ is 1150 $\mathrm{cm^2/Vs}$. If the diffusive mobility has dropped to a chosen 900 $\mathrm{cm^2/Vs}$, the energy-resolved apparent mobility is 498 $\mathrm{cm^2/Vs}$. Most of this reduction comes from the assumed loss of $\mu_D$.

A second subband may matter as well. A triangular well with the average sheet field $2\pi en/\kappa$ and rough permittivity $\kappa=9.5$ has a field of 0.95 MV/cm and an estimated subband gap of 0.21 eV, above $E_F$. With that gap, thermal occupation of the second subband changes $\mu_B$ at 300 K only from 1190 to 1201 $\mathrm{cm^2/Vs}$. The triangular well overestimates the gap, however, so this small change understates the effect. In a real well the electrons screen the interface field, so the potential flattens away from the interface and the upper level lies lower. A self-consistent well at this density has a gap of roughly 0.12 to 0.14 eV, depending on the barrier and the depletion charge, which is comparable with $E_F$. A second subband holding an appreciable share of the electrons raises $\mu_B$ at fixed density. With two subbands 0.12 eV apart, $\mu_B$ at 300 K is about 1340 $\mathrm{cm^2/Vs}$, some 12% above the one-subband value. Equation (8) with $\mu_D$ unchanged then gives about 800 $\mathrm{cm^2/Vs}$ in place of 746. This correction is larger than those of parts (d) and (e) and opposite in sign. Its exact size depends on the structure.

The voltage must also be small. At 10 mV the mean lateral field is 0.001 MV/cm, against a rough breakdown field of 3 MV/cm. In the ballistic case at fixed density, the right- and left-moving states are filled to $E_F\pm eV/2$. With $s=eV/2E_F$, integrating $k\propto\sqrt E$ between these energies gives

$$\frac{G(V)}{G(0)}=\frac{(1+s)^{3/2}-(1-s)^{3/2}}{3s}\approx1-\frac{s^2}{24},$$

a reduction of only 0.007%. This does not justify using the result at an operating drain voltage of several volts, where linear response fails and heating and the field profile must be included.

The remaining values are collected in the numerical output below.

## Values computed for the example and the checks

```
Channel length: 100 nm
Sheet density: 1e+13 cm^-2
Diffusive mobility: 2000 cm2/Vs
Rough GaN mass ratio: 0.2
Fermi wave number: 0.7927 nm^-1
Fermi wavelength: 7.927 nm
Fermi energy: 0.1197 eV
Fermi velocity: 4.588e+07 cm/s
Scattering time: 0.2274 ps
Mean free path v_F tau: 104.3 nm
Backscattering length: 163.9 nm
Ballistic mobility, Gaussian: 3.658e+05 cm2/(statV s)
Volts in one statvolt: 299.792 V
Ballistic mobility: 1220.2 cm2/Vs
Apparent mobility: 757.8 cm2/Vs
Two-flux transmission: 0.6211
Ballistic resistance x width: 0.05115 ohm mm
Diffusive resistance x width: 0.03121 ohm mm
Total resistance x width: 0.08236 ohm mm
Mode-count ballistic mobility: 1220.3 cm2/Vs
Nonparabolicity tested: 0.4 eV^-1
Nonparabolic/parabolic conductance: 1
Isotropic-scattering transmission: 0.6076
Isotropic-scattering mobility: 741.3 cm2/Vs
Reciprocal-sum error here: 2.22 %
Largest error in thickness scan: 2.25 %
Thick-slab slope times pi/2: 0.99959
kT/E_F at 300 K: 0.216
Ballistic mobility at 300 K: 1190 cm2/Vs
Reciprocal sum at 300 K: 746.2 cm2/Vs
Energy-resolved mobility at 300 K: 740.2 cm2/Vs
Ballistic mobility at 450 K: 1150 cm2/Vs
Chosen diffusive mobility at 450 K: 900 cm2/Vs
Apparent mobility at 450 K: 497.8 cm2/Vs
Rough relative permittivity: 9.5
Average well field: 0.952 MV/cm
Estimated subband gap: 0.21 eV
Two-subband ballistic mobility, 300 K: 1201 cm2/Vs
Chosen extra contact resistance: 0.2 ohm mm
Mobility if contacts not subtracted: 221 cm2/Vs
Chosen bias: 10 mV
Ballistic conductance change at bias: -0.0073 %
Mean lateral field: 0.001 MV/cm
Rough breakdown field: 3 MV/cm
Chosen tunnelling barrier: 0.1 eV
log10 tunnelling factor: -62.9
Longer channel: 1000 nm
Its ballistic mobility: 12202 cm2/Vs
Its apparent mobility: 1718 cm2/Vs
```
